# Thomas-Fermi screening length of a metal beside a ferroelectric: verification in Python

```python
"""Thomas-Fermi screening length of a metal.

Result under test: L = sqrt(eps0 / (e * g)), where g is the density of states
at the Fermi level per eV per m^3 (both spins), e the elementary charge and
eps0 the vacuum permittivity. The potential in the metal decays as exp(-x/L).
The program also sizes effects left out of this linear, long-wavelength model,
using a free-electron gas that has the same g.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from pyscf.dft import libxc

e, eps0, hbar, mass = const.e, const.epsilon_0, const.hbar, const.m_e
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

# Inputs
g = 1.8e28                 # states per eV per m^3
polarization = 0.20        # C/m^2, rough value for a ferroelectric oxide
temperature = 300.0        # K
lattice_a, lattice_c = 0.32e-9, 0.52e-9   # m, rough values for hcp Mg

# Main result
length = np.sqrt(eps0 / (e * g))
length_nm = length * 1e9
surface_field = polarization / eps0
linear_drop = surface_field * length

# Free-electron gas with the same density of states
k_fermi = np.pi**2 * hbar**2 * (g / e) / mass
density = k_fermi**3 / (3 * np.pi**2)
fermi_eV = hbar**2 * k_fermi**2 / (2 * mass * e)
electron_radius = (3 / (4 * np.pi * density))**(1 / 3)

# Count plane-wave states in a periodic box, in a 10 % window around E_F
radius = 60
axis = np.arange(-62, 63)**2
r2 = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]
count = 2 * np.count_nonzero((r2 > 0.95 * radius**2) & (r2 < 1.05 * radius**2))
box = 2 * np.pi * radius / k_fermi
g_counted = count / box**3 / (0.10 * fermi_eV)
assert abs(g_counted / g - 1) < 0.01      # lattice-point noise of the count

# Magnesium: two atoms per hcp cell, two valence electrons per atom
density_mg = 4 / (np.sqrt(3) / 2 * lattice_a**2 * lattice_c)
k_mg = (3 * np.pi**2 * density_mg)**(1 / 3)
g_mg = mass * k_mg / (np.pi**2 * hbar**2) * e
assert abs(g_mg / g - 1) < 0.05


def solve_poisson(sigma):
    """Nonlinear Poisson equation; x in nm, potential in V, sigma in C/m^2."""
    strength = e * density / eps0 * 1e-18
    slope0 = -sigma / eps0 * 1e-9

    def rhs(x, y):
        filling = np.maximum(1 + y[0] / fermi_eV, 0.0)
        return np.vstack([y[1], strength * (filling**1.5 - 1)])

    def ends(left, right):
        return np.array([left[1] - slope0, right[0]])

    x = np.linspace(0, 12 * length_nm, 300)
    start = -slope0 * length_nm * np.exp(-x / length_nm)
    guess = np.vstack([start, -start / length_nm])
    answer = solve_bvp(rhs, ends, x, guess, tol=1e-8, max_nodes=30000)
    assert answer.success
    return answer.sol


# Decay length read from the numerical potential at small surface charge
small = solve_poisson(0.001)
x1, x2 = length_nm, 3 * length_nm
decay_nm = (x2 - x1) / np.log(small(x1)[0] / small(x2)[0])
assert abs(decay_nm / length_nm - 1) < 1e-3   # residual nonlinearity


def nonlinear_drop(sigma):
    """Surface potential in V from the first integral of Poisson's equation."""
    target = sigma**2 / (2 * eps0 * density * fermi_eV * e)

    def gap(u):
        return 0.4 * ((1 + u)**2.5 - 1) - u - target

    bracket = (1e-9, 5.0) if sigma > 0 else (-0.95, -1e-9)
    return fermi_eV * brentq(gap, *bracket, xtol=1e-14)


drop_plus = nonlinear_drop(polarization)
drop_minus = nonlinear_drop(-polarization)
for sigma, drop in ((polarization, drop_plus), (-polarization, drop_minus)):
    assert abs(solve_poisson(sigma)(0.0)[0] / drop - 1) < 1e-5

# Thermal smearing at fixed electron density
kT = const.k * temperature / e
s = np.linspace(-40, 40, 8001)
weight = 1 / (4 * np.cosh(s / 2)**2)
step = s[1] - s[0]


def thermal_density(mu):
    return density * step * np.sum(weight * ((mu + kT * s) / fermi_eV)**1.5)


mu_T = brentq(lambda mu: thermal_density(mu) / density - 1,
              0.99 * fermi_eV, 1.01 * fermi_eV, xtol=1e-13)
g_T = g * step * np.sum(weight * np.sqrt((mu_T + kT * s) / fermi_eV))
thermal_change = g_T / g - 1
thermal_formula = -np.pi**2 / 12 * (kT / fermi_eV)**2
assert abs(thermal_change / thermal_formula - 1) < 0.01


def lindhard(x):
    """Static response relative to its long-wave value, x = q/(2 k_F)."""
    return 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


def lindhard_from_sum(x):
    """Perturbation sum over the Fermi sphere, principal value at the pole."""
    q = 2 * x
    if x < 1:
        value = quad(lambda z: 1 - z * z, -1, 1, weight="cauchy", wvar=-x)[0]
    else:
        value = quad(lambda z: (1 - z * z) / (z + x), -1, 1)[0]
    return value / (2 * q)


x_screen = 1 / (2 * k_fermi * length)
for x in (0.2, x_screen, 1.7):
    assert abs(lindhard(x) - lindhard_from_sum(x)) < 1e-7

# Exchange and correlation: slope of the local potential with density
rho = np.array([density * bohr**3])
to_eV_m3 = hartree_eV * bohr**3


def potential_slope(functional):
    second = libxc.eval_xc(functional, rho, spin=0, deriv=2)[2][0]
    return float(np.ravel(second)[0]) * to_eV_m3


slope_x = potential_slope("LDA_X,")
slope_xc = potential_slope("LDA_X,LDA_C_PW")
slope_x_formula = -e * k_fermi / (4 * np.pi**2 * eps0) / (3 * density)
assert abs(slope_x / slope_x_formula - 1) < 1e-5
xc_fraction = -slope_xc * g
assert 0 < xc_fraction < 1
length_xc = length * np.sqrt(1 - xc_fraction)


def effective_length(response, xc):
    """eps0 * drop / surface charge for a specular surface, in m."""
    a = 2 * k_fermi * length

    def integrand(t):
        f = response(t / a)
        return 1 / (t * t + f / (1 - xc * f))

    total = quad(integrand, 0, a, limit=200)[0]
    total += quad(integrand, a, np.inf, limit=200)[0]
    return 2 / np.pi * total * length


# With constant response the integral must return the Thomas-Fermi lengths
assert abs(effective_length(lambda x: 1.0, 0.0) / length - 1) < 1e-7
assert abs(effective_length(lambda x: 1.0, xc_fraction) / length_xc - 1) < 1e-7
length_wave = effective_length(lindhard, 0.0)
length_both = effective_length(lindhard, xc_fraction)
assert length_wave > length > length_xc
assert length_both > length_xc


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def percent(value, reference):
    return 100 * (value / reference - 1)


show("Density of states g", g, "per eV per m^3")
show("Elementary charge e", e, "C", ".6e")
show("Vacuum permittivity eps0", eps0, "F/m", ".6e")
show("Product e*g", e * g, "C per V per m^3", ".4e")
show("Length squared eps0/(e*g)", length**2, "m^2", ".4e")
show("Thomas-Fermi length L", length_nm, "nm", ".4f")
show("Thomas-Fermi length L", length * 1e10, "angstrom", ".3f")
show("Decay length from Poisson solution", decay_nm, "nm", ".4f")
show("Ratio of counted to given g", g_counted / g, "", ".4f")
show("Mg lattice a (rough)", lattice_a * 1e9, "nm")
show("Mg lattice c (rough)", lattice_c * 1e9, "nm")
show("Mg valence electron density", density_mg, "per m^3", ".3e")
show("Mg free-electron g", g_mg, "per eV per m^3", ".3e")
show("Polarization (rough)", polarization * 100, "uC/cm2")
show("Field at metal surface", surface_field * 1e-8, "MV/cm", ".1f")
show("Linear potential drop", linear_drop, "V", ".3f")
show("Model Fermi wavevector", k_fermi * 1e-9, "per nm", ".2f")
show("Model electron density", density, "per m^3", ".3e")
show("Model Fermi energy", fermi_eV, "eV", ".3f")
show("Radius of one-electron sphere", electron_radius * 1e9, "nm", ".4f")
show("Drop / Fermi energy, linear", linear_drop / fermi_eV, "", ".3f")
show("Nonlinear drop, positive charge", drop_plus, "V", ".3f")
show("Nonlinear drop, negative charge", drop_minus, "V", ".3f")
show("Change of drop, positive", percent(drop_plus, linear_drop), "%", "+.2f")
show("Change of drop, negative", percent(-drop_minus, linear_drop), "%", "+.2f")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV", ".5f")
show("Relative thermal change of g", thermal_change, "", ".2e")
show("Relative thermal change of L", (1 + thermal_change)**-0.5 - 1, "", ".2e")
show("Lindhard factor at q = 1/L", lindhard(x_screen), "", ".3f")
show("Length with finite wavelength", length_wave * 1e9, "nm", ".4f")
show("Change by finite wavelength", percent(length_wave, length), "%", "+.1f")
show("Exchange-only fraction", -slope_x * g, "", ".3f")
show("Exchange-correlation fraction", xc_fraction, "", ".3f")
show("Length with exchange-correlation", length_xc * 1e9, "nm", ".4f")
show("Change by exchange-correlation", percent(length_xc, length), "%", "+.1f")
show("Length with both corrections", length_both * 1e9, "nm", ".4f")
show("Change by both corrections", percent(length_both, length), "%", "+.1f")
print("every check passed")
```

It prints:

```
Density of states g: 1.8e+28 per eV per m^3
Elementary charge e: 1.602177e-19 C
Vacuum permittivity eps0: 8.854188e-12 F/m
Product e*g: 2.8839e+09 C per V per m^3
Length squared eps0/(e*g): 3.0702e-21 m^2
Thomas-Fermi length L: 0.0554 nm
Thomas-Fermi length L: 0.554 angstrom
Decay length from Poisson solution: 0.0554 nm
Ratio of counted to given g: 1.0001
Mg lattice a (rough): 0.32 nm
Mg lattice c (rough): 0.52 nm
Mg valence electron density: 8.674e+28 per m^3
Mg free-electron g: 1.821e+28 per eV per m^3
Polarization (rough): 20 uC/cm2
Field at metal surface: 225.9 MV/cm
Linear potential drop: 1.252 V
Model Fermi wavevector: 13.54 per nm
Model electron density: 8.378e+28 per m^3
Model Fermi energy: 6.982 eV
Radius of one-electron sphere: 0.1418 nm
Drop / Fermi energy, linear: 0.179
Nonlinear drop, positive charge: 1.234 V
Nonlinear drop, negative charge: -1.272 V
Change of drop, positive: -1.41 %
Change of drop, negative: +1.59 %
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Relative thermal change of g: -1.13e-05
Relative thermal change of L: 5.64e-06
Lindhard factor at q = 1/L: 0.835
Length with finite wavelength: 0.0591 nm
Change by finite wavelength: +6.6 %
Exchange-only fraction: 0.444
Exchange-correlation fraction: 0.484
Length with exchange-correlation: 0.0398 nm
Change by exchange-correlation: -28.2 %
Length with both corrections: 0.0462 nm
Change by both corrections: -16.7 %
every check passed
```
